# Cutoff and Grid Errors in Upward-Marched Range Moments: verification in Python

```python
"""
Result under test: errors of range moments marched upward in energy.

An ion (energy E, direction cosine eta) slows among atoms of equal mass.
Nuclear collisions: rate density E**(-2m) * tau**(-1-m), tau = T/E in (0,1).
Electronic stopping: dE/ds = -k * E**(1-2m).  Here m = 1/4.
E is in units of the implantation energy E0; depth is in units of
L = E0**(2m)/(N*C), N = atom density, C = cross-section constant.
Raw depth moments are M_n = sum_l a[n,l] P_l(eta), with eta = 1 at the start.
On a grid of spacing h in ln(E), powers E**p are eigenfunctions of the
slowing-down operator; its eigenvalue is called the symbol lambda_l(p).
Claims: without a cutoff, the grid error starts as h**(2-m); for small cutoffs,
the cutoff error of the mean goes as cutoff**(2m+q), lambda_1(-q)=0, and two
amplitudes fix all four cutoff errors.
With a cutoff, the first backward difference crosses the kink there, which
adds a grid error of first order in h that shrinks with the cutoff.
"""
import numpy as np
from numpy.polynomial.legendre import leg2poly, leggauss
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma, eval_legendre
from mpmath import zeta

m = 0.25
k = 0.5
LMAX = 4
ORDERS = range(1, 5)


def loss_integral(s):
    """Integral over tau of tau**(-1-m) * (1-(1-tau)**s)."""
    return (gamma(1 - m) * gamma(1 + s) / gamma(1 + s - m) - 1) / m


def exact_symbol(l, p):
    poly = leg2poly([0] * l + [1])
    return k * p + sum(c * loss_integral(p + r / 2)
                       for r, c in enumerate(poly) if c != 0)


def symbol_by_quadrature(l, p):
    # tau = z**4 removes the integrable endpoint singularity for m = 1/4
    def integrand(z):
        tau = z**4
        kept = eval_legendre(l, np.sqrt(1 - tau)) * (1 - tau)**p
        return 4 * z**3 * tau**(-1 - m) * (1 - kept)
    return k * p + quad(integrand, 0, 1, epsabs=1e-9, epsrel=1e-9,
                        limit=200)[0]


def build_operator(per_decade):
    """Product-integration weights for piecewise linear functions of ln(E)."""
    h = np.log(10) / per_decade
    cells = int(40 / h) + 1
    nodes, gauss = leggauss(24)
    z, gauss = (nodes + 1) / 2, gauss / 2

    def kernel(w):
        return (-np.expm1(-w))**(-1 - m) * np.exp(-w)

    w_first = h * z**4
    dw_first = gauss * 4 * h * z**3
    j = np.arange(1, cells + 1)
    w = h * (j[:, None] + z[None, :])
    diagonal, weights = [], []
    for l in range(LMAX + 1):
        pl = eval_legendre(l, np.exp(-w_first / 2))
        base = dw_first * kernel(w_first)
        diag = ((-np.expm1(-h))**(-m) - 1) / m
        diag += np.sum(base * ((1 - pl) + pl * w_first / h))
        wt = np.zeros(cells + 2)
        wt[1] = np.sum(base * pl * w_first / h)
        dens = h * gauss * kernel(w) * eval_legendre(l, np.exp(-w / 2))
        wt[1:-1] += np.sum(dens * (1 - z), axis=1)
        wt[2:] += np.sum(dens * z, axis=1)
        # second-order backward difference for electronic stopping
        diag += 1.5 * k / h
        wt[1] += 2 * k / h
        wt[2] -= 0.5 * k / h
        diagonal.append(diag)
        weights.append(wt)
    return {"n": per_decade, "h": h, "diag": diagonal, "weights": weights}


def grid_symbol(op):
    def symbol(l, p):
        wt = op["weights"][l][1:]
        steps = np.arange(1, wt.size + 1)
        return op["diag"][l] - wt @ np.exp(-p * op["h"] * steps)
    return symbol


def source_term(a, n, l):
    return n * (l / (2 * l - 1) * a.get((n - 1, l - 1), 0.0)
                + (l + 1) / (2 * l + 3) * a.get((n - 1, l + 1), 0.0))


def solve_upward(op, l, source):
    x = np.zeros(source.size)
    wt, diag = op["weights"][l], op["diag"][l]
    for i in range(1, x.size):
        x[i] = (source[i] + wt[1:i] @ x[i - 1:0:-1]) / diag
    return x


def energy_grid(op, decades):
    return 10.0**(-decades + np.arange(decades * op["n"] + 1) / op["n"])


def march(op, decades):
    """Raw moments 1..4 at E=1; ions stop at E <= 10**(-decades)."""
    energy = energy_grid(op, decades)
    a = {(0, 0): np.ones(energy.size)}
    for n in ORDERS:
        for l in range(n, -1, -2):
            src = energy**(2 * m) * source_term(a, n, l)
            a[n, l] = solve_upward(op, l, src)
    return np.array([sum(a[n, l][-1] for l in range(n, -1, -2))
                     for n in ORDERS])


def power_chain(symbol, n0, l0, p0):
    """Moments at E=1 driven by a unit term E**p0 in a[n0,l0]."""
    a = {(n0, l0): 1.0}
    for n in range(n0 + 1, 5):
        for l in range(n, -1, -2):
            a[n, l] = source_term(a, n, l) / symbol(l, p0 + 2*m*(n - n0))
    return np.array([sum(v for (i, _), v in a.items() if i == n)
                     for n in ORDERS])


def shape(raw):
    m1, m2, m3, m4 = raw
    var = m2 - m1**2
    third = m3 - 3 * m1 * m2 + 2 * m1**3
    fourth = m4 - 4 * m1 * m3 + 6 * m1**2 * m2 - 3 * m1**4
    return np.array([m1, np.sqrt(var), third / var**1.5, fourth / var**2])


def simulate(count, cutoff, rng):
    """Collision-by-collision depths; only tau < tau_min is made continuous."""
    tau_min = 1e-5
    top = tau_min**(-m)
    rate = (top - 1) / m
    drift = k + tau_min**(1 - m) / (1 - m)
    energy, eta, depth = np.ones(count), np.ones(count), np.zeros(count)
    finished = []
    while energy.size:
        before = energy * np.exp(-drift * rng.exponential(size=energy.size)
                                 / rate)
        end = np.maximum(before, cutoff)
        depth = depth + eta * 2 * (np.sqrt(energy) - np.sqrt(end)) / drift
        tau = (top - rng.random(energy.size) * (top - 1))**(-1 / m)
        after = before * (1 - tau)
        alive = after > cutoff
        finished.append(depth[~alive])
        depth, eta, energy, tau = (depth[alive], eta[alive],
                                   after[alive], tau[alive])
        # lab direction = centre-of-mass velocity + rotated relative velocity
        cos_cm = 1 - 2 * tau
        sin_cm = np.sqrt(np.maximum(0, 1 - cos_cm**2))
        size = np.hypot(1 + cos_cm, sin_cm)
        azimuth = 2 * np.pi * rng.random(tau.size)
        eta = (eta * (1 + cos_cm) + np.sqrt(np.maximum(0, 1 - eta**2))
               * sin_cm * np.cos(azimuth)) / size
        eta = np.clip(eta, -1, 1)
    return np.concatenate(finished)


def row(values, form):
    return " ".join(format(v, form) for v in values)


# Symbol: gamma functions against the defining integral
for l, p in [(0, 0.5), (1, -0.3), (1, 0.5), (2, 1.0), (3, 1.5), (4, 2.0)]:
    assert abs(exact_symbol(l, p) - symbol_by_quadrature(l, p)) < 1e-6

ops = {n: build_operator(n) for n in (8, 16, 32, 64, 128)}
symbols = {n: grid_symbol(op) for n, op in ops.items()}
for n in ops:
    assert abs(symbols[n](0, 0.0)) < 1e-9  # particle number is conserved

# Grid expansion against assembled weights; omitted terms are of higher order
c_m = float(zeta(m - 1)) / (m * (m - 1))
h = ops[128]["h"]
for l, p in [(1, 0.5), (0, 1.0), (2, 1.0), (3, 1.5), (0, 2.0), (4, 2.0)]:
    lam = exact_symbol(l, p)
    actual = symbols[128](l, p) - lam
    predicted = -c_m * p**2 * h**(2 - m) + h**2 * (
        p**2 * (1 / m + lam - k * p) / 12 - k * p**3 / 3)
    assert abs(predicted / actual - 1) < 0.02, (l, p, predicted, actual)

exact = power_chain(exact_symbol, 0, 0, 0.0)
uncut = {n: power_chain(symbols[n], 0, 0, 0.0) for n in ops}
grid_error = {n: uncut[n] / exact - 1 for n in ops}
assert all(np.all(grid_error[n] > 0) for n in ops)

# Transport equation and march against simulated ion histories
depths = simulate(200000, 0.01, np.random.default_rng(12345))
marched_check = march(ops[128], 2)
mc = np.array([np.mean(depths**n) for n in ORDERS])
mc_se = np.array([np.std(depths**n) for n in ORDERS]) / np.sqrt(depths.size)
# 0.2 percent allows for the finite grid and neglected tiny deflections
assert np.all(abs(mc - marched_check) < 4.5 * mc_se + 0.002 * mc), (
    mc, marched_check, mc_se)

# Cutoff errors, isolated by comparison with the uncut solution on same grid
marched = {d: march(ops[64], d) for d in range(1, 6)}
cut_error = {d: marched[d] - uncut[64] for d in marched}
assert all(np.all(cut_error[d] < 0) for d in marched)
q = -brentq(lambda p: exact_symbol(1, p), -0.5, 0.0)
q_grid = -brentq(lambda p: symbols[64](1, p), -0.5, 0.0)
slopes = np.log10(cut_error[3] / cut_error[4])
assert abs(slopes[0] - (2 * m + q_grid)) < 0.005

# Path length has no directional memory: its error exponent must be only 2m
path_uncut = 1 / symbols[64](0, 2 * m)
path_error = {d: solve_upward(ops[64], 0, energy_grid(ops[64], d)**(2*m))[-1]
              - path_uncut for d in (3, 4)}
path_slope = np.log10(path_error[3] / path_error[4])
assert abs(path_slope - 2 * m) < 0.01

# Two measured amplitudes predict the third and fourth moment errors
mode_one = power_chain(symbols[64], 1, 1, -q_grid)
mode_two = power_chain(symbols[64], 2, 0, 0.0)
b_one = cut_error[5][0]
b_two = cut_error[5][1] - b_one * mode_one[1]
forecast = b_one * mode_one + b_two * mode_two
assert np.all(abs(forecast[2:] / cut_error[5][2:] - 1) < 0.02)
# Carry both amplitudes to a tenfold larger cutoff; faster terms are neglected
forecast_4 = (b_one * 10**(2 * m + q_grid) * mode_one
              + b_two * 10**(4 * m) * mode_two)
assert np.all(abs(forecast_4 / cut_error[4] - 1) < 0.05)

# Grid and cutoff errors nearly add when both are small
by_grid = {n: march(ops[n], 4) for n in (8, 16, 32, 64)}
change = by_grid[16] - by_grid[64]
assert np.all(abs(change / (uncut[16] - uncut[64]) - 1) < 0.05)

# Opposite signs: a coarse grid can look better than a fine one
coarse_total = march(ops[8], 2) / exact - 1
fine_total = marched[2] / exact - 1
assert abs(coarse_total[0]) < abs(fine_total[0])

# Known exponent removes most of the cutoff error of the mean
ratio = 10**(2 * m + q)
extrapolated = marched[3][0] - (marched[2][0] - marched[3][0]) / (ratio - 1)
assert abs(extrapolated - uncut[64][0]) < 0.1 * abs(cut_error[3][0])

print("Energy unit E0; length unit L; M_n in L^n; E=1 at start")
print(f"m = {m}, k = {k} (dimensionless), mass ratio = 1")
print(f"symbol lambda_1(1/2) = {exact_symbol(1, 0.5):.6f}")
print(f"q = {q:.5f}, mean cutoff exponent 2m+q = {2*m+q:.5f}")
print(f"uncut grid exponent 2-m = {2-m:.2f}, C_m = {c_m:.5f}")
print("Exact uncut M1..M4:", row(exact, ".6f"))
print("Exact mean[L], straggle[L], skewness, kurtosis:")
print(row(shape(exact), ".5f"))
print("Simulation, cutoff 0.01 E0, ions:", depths.size)
print("simulated M1..M4:", row(mc, ".5f"))
print("standard errors: ", row(mc_se, ".5f"))
print("marched M1..M4, 128/decade:", row(marched_check, ".5f"))
print("Cutoff scan, 64/decade: mean[L] straggle[L] skew kurt")
for d in range(1, 5):
    print(f"Ec=1e-{d} E0:", row(shape(marched[d]), ".5f"))
print("Cutoff-only relative errors of M1..M4, percent, 64/decade")
for d in range(1, 5):
    print(f"Ec=1e-{d} E0:", row(100*cut_error[d]/uncut[64], ".4f"))
print("Local cutoff exponents M1..M4, 1e-3 to 1e-4 E0:")
print(row(slopes, ".4f"))
print(f"Local path-length cutoff exponent: {path_slope:.4f}")
print("Ec=1e-5 E0 error/forecast of M3, M4:",
      row(cut_error[5][2:] / forecast[2:], ".5f"))
print("Ec=1e-4 E0 error/forecast of M1..M4:",
      row(cut_error[4] / forecast_4, ".5f"))
print("Grid scan, Ec=1e-4 E0: mean[L] straggle[L] skew kurt")
for n in (8, 16, 32, 64):
    print(f"{n}/decade, h={ops[n]['h']:.5f}:", row(shape(by_grid[n]), ".5f"))
print("Grid-only relative errors of M1..M4, percent")
for n in (8, 16, 32, 64):
    print(f"{n}/decade:", row(100 * grid_error[n], ".4f"))
print("Local grid orders M1..M4, 32 to 64/decade:")
print(row(np.log2(grid_error[32] / grid_error[64]), ".4f"))
print("Total errors at Ec=1e-2 E0, M1..M4, percent")
print("8/decade: ", row(100 * coarse_total, ".4f"))
print("64/decade:", row(100 * fine_total, ".4f"))
print(f"Mean extrapolated from 1e-2, 1e-3 E0: {extrapolated:.7f} L")
print(f"Uncut mean on the same grid: {uncut[64][0]:.7f} L")
print("no test failed")
```

It prints:

```
Energy unit E0; length unit L; M_n in L^n; E=1 at start
m = 0.25, k = 0.5 (dimensionless), mass ratio = 1
symbol lambda_1(1/2) = 1.583333
q = 0.39640, mean cutoff exponent 2m+q = 0.89640
uncut grid exponent 2-m = 1.75, C_m = 0.71276
Exact uncut M1..M4: 0.631579 0.512612 0.481881 0.504932
Exact mean[L], straggle[L], skewness, kurtosis:
0.63158 0.33722 0.37755 2.86620
Simulation, cutoff 0.01 E0, ions: 200000
simulated M1..M4: 0.62342 0.49698 0.45913 0.47263
standard errors:  0.00074 0.00106 0.00146 0.00207
marched M1..M4, 128/decade: 0.62376 0.49737 0.45989 0.47417
Cutoff scan, 64/decade: mean[L] straggle[L] skew kurt
Ec=1e-1 E0: 0.56906 0.29840 0.46997 2.87086
Ec=1e-2 E0: 0.62380 0.32935 0.41256 2.88412
Ec=1e-3 E0: 0.63074 0.33621 0.38855 2.88301
Ec=1e-4 E0: 0.63162 0.33744 0.38405 2.88289
Cutoff-only relative errors of M1..M4, percent, 64/decade
Ec=1e-1 E0: -9.9216 -19.5366 -27.7862 -35.1073
Ec=1e-2 E0: -1.2566 -3.0235 -4.6581 -6.2471
Ec=1e-3 E0: -0.1595 -0.4399 -0.7044 -0.9683
Ec=1e-4 E0: -0.0203 -0.0615 -0.1008 -0.1405
Local cutoff exponents M1..M4, 1e-3 to 1e-4 E0:
0.8963 0.8546 0.8445 0.8385
Local path-length cutoff exponent: 0.5000
Ec=1e-5 E0 error/forecast of M3, M4: 1.00000 1.00000
Ec=1e-4 E0 error/forecast of M1..M4: 1.00000 1.00000 1.00000 1.00000
Grid scan, Ec=1e-4 E0: mean[L] straggle[L] skew kurt
8/decade, h=0.28782: 0.63640 0.35035 0.53623 3.34491
16/decade, h=0.14391: 0.63307 0.34142 0.43413 3.03305
32/decade, h=0.07196: 0.63197 0.33841 0.39654 2.92012
64/decade, h=0.03598: 0.63162 0.33744 0.38405 2.88289
Grid-only relative errors of M1..M4, percent
8/decade: 0.7869 3.0237 7.0210 13.3312
16/decade: 0.2582 0.9887 2.2868 4.3016
32/decade: 0.0827 0.3155 0.7277 1.3629
64/decade: 0.0260 0.0990 0.2276 0.4248
Local grid orders M1..M4, 32 to 64/decade:
1.6675 1.6726 1.6767 1.6817
Total errors at Ec=1e-2 E0, M1..M4, percent
8/decade:  -0.6225 -0.3363 1.7944 6.1293
64/decade: -1.2309 -2.9276 -4.4411 -5.8488
Mean extrapolated from 1e-2, 1e-3 E0: 0.6317431 L
Uncut mean on the same grid: 0.6317433 L
no test failed
```
